# K-shell fluorescence yield from hydrogenic radiative and Auger rates: verification in Python

```python
# Result under test: K-shell fluorescence yield = Z^4 / (Z^4 + a), with
# a = 2187 * G / (256 * alpha^3), for bare-Coulomb (hydrogenic) electrons.
# Z: atomic number; alpha: fine-structure constant; G: KLL Auger rate in
# atomic units for one 1s hole and a full L shell. Radial functions are
# P(r) = r R(r); continuum waves are normalized per unit energy.
# A Hartree-Fock-Slater atom then sizes screening and M-shell decay.
from functools import lru_cache
from itertools import combinations
from types import SimpleNamespace
import mpmath as mp
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import eval_genlaguerre, gammainc, gammaln
from sympy.physics.wigner import gaunt, wigner_3j

alpha = const.fine_structure
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
rate_si = const.physical_constants["Hartree energy"][0] / const.hbar


@lru_cache(None)
def three_y(l1, l2, l3, m1, m2, m3):
    return float(gaunt(l1, l2, l3, m1, m2, m3))


@lru_cache(None)
def angular_weight(la, lb, l):
    three_j = float(wigner_3j(la, lb, l, 0, 0, 0))
    return (2*la + 1) * (2*lb + 1) * (2*l + 1) * three_j**2


def pair_rate(la, lb, l, direct, exchange, same):
    """Auger rate of two full subshells into one continuum l."""
    d, e = direct / (2*la + 1), exchange / (2*lb + 1)
    weight = angular_weight(la, lb, l)
    if same:
        return 2 * np.pi * weight * d**2
    return 4 * np.pi * weight * (d**2 + e**2 - d*e)


# ---------- Photon emission: polarization sum and hydrogenic rate ----------
dipole_vector = np.array([0.3 + 0.2j, -0.7j, 1.1])
cosines, cos_weights = np.polynomial.legendre.leggauss(8)
angles = 2 * np.pi * np.arange(12) / 12
emission = 0.0
for c, wc in zip(cosines, cos_weights):
    for p in angles:
        sn = np.sqrt(1 - c*c)
        e1 = np.array([c*np.cos(p), c*np.sin(p), -sn])
        e2 = np.array([-np.sin(p), np.cos(p), 0.0])
        emission += wc * 2*np.pi/12 * (abs(e1 @ dipole_vector)**2
                                       + abs(e2 @ dipole_vector)**2)
assert np.isclose(emission, 8*np.pi/3 * np.sum(abs(dipole_vector)**2))

bound = {"1s": lambda r: 2*r*np.exp(-r),
         "2s": lambda r: r*(1 - r/2)*np.exp(-r/2)/np.sqrt(2),
         "2p": lambda r: r*r*np.exp(-r/2)/(2*np.sqrt(6))}
ell = {"2s": 0, "2p": 1}
dipole_radial = quad(lambda r: bound["1s"](r)*r*bound["2p"](r), 0, 80)[0]
angular_sum = sum(4*np.pi/3 * three_y(0, 1, 1, 0, q, m)**2
                  for q in (-1, 0, 1) for m in (-1, 0, 1))
radiative_direct = 4/3*alpha**3*(3/8)**3*dipole_radial**2*angular_sum
radiative_unit = 3 * (2/3)**8 * alpha**3
assert np.isclose(radiative_direct, radiative_unit, rtol=1e-8)


# ---------- Hydrogenic KLL rate with Coulomb functions, Z = 1 ----------
def field_2s(r):
    return 2*np.sqrt(2)/27 * (2 + 3*r) * np.exp(-1.5*r)


def field_2p(r):
    c = 1.5
    return (24*gammainc(3, c*r)/(c**5*r**2)
            - 3*r*np.exp(-c*r)/c**2) / np.sqrt(6)


field = {"2s": field_2s, "2p": field_2p}
for name in field:
    k = ell[name]
    for point in (0.4, 2.0, 7.0):
        inside = quad(lambda s: bound["1s"](s)*bound[name](s)*s**k,
                      0, point)[0] / point**(k + 1)
        outside = quad(lambda s: bound["1s"](s)*bound[name](s)/s**(k + 1),
                       point, 80)[0] * point**k
        assert np.isclose(inside + outside, field[name](point),
                          rtol=1e-6, atol=1e-9)

wave_number = np.sqrt(0.5)
nodes, node_weights = np.polynomial.legendre.leggauss(120)
radius, node_weights = 30*(nodes + 1), 30*node_weights
coulomb_wave = {
    l: np.sqrt(2/(np.pi*wave_number)) * np.array(
        [float(mp.re(mp.coulombf(l, -1/wave_number, wave_number*x)))
         for x in radius]) for l in (0, 1, 2)}
radial = {}
for a, b, l in [("2s", "2s", 0), ("2s", "2p", 1), ("2p", "2s", 1),
                ("2p", "2p", 0), ("2p", "2p", 2)]:
    radial[(ell[a], a, b, l)] = np.sum(
        node_weights*field[a](radius)*coulomb_wave[l]*bound[b](radius))
rate_ss = pair_rate(0, 0, 0, radial[(0, "2s", "2s", 0)], 0, True)
rate_sp = pair_rate(0, 1, 1, radial[(0, "2s", "2p", 1)],
                    radial[(1, "2p", "2s", 1)], False)
rate_pp = sum(pair_rate(1, 1, l, radial[(1, "2p", "2p", l)], 0, True)
              for l in (0, 2))
auger_unit = rate_ss + rate_sp + rate_pp


# Independent sum over antisymmetrized pairs of spin-orbitals.
def repulsion(first, second, l, m, spin):
    a, ma, spin_a = first
    b, mb, spin_b = second
    if spin_a != 1 or spin_b != spin:
        return 0.0
    total = 0.0
    for k in range(4):
        for q in range(-k, k + 1):
            angle = (4*np.pi/(2*k + 1) * (-1)**(q + m)
                     * three_y(0, k, ell[a], 0, -q, ma)
                     * three_y(l, k, ell[b], -m, q, mb))
            if angle != 0:
                total += angle * radial[(k, a, b, l)]
    return total


electrons = [(name, m, spin) for name in ("2s", "2p")
             for m in range(-ell[name], ell[name] + 1) for spin in (1, -1)]
auger_explicit = 0.0
for i, j in combinations(electrons, 2):
    for l in range(4):
        for m in range(-l, l + 1):
            for spin in (1, -1):
                amplitude = (repulsion(i, j, l, m, spin)
                             - repulsion(j, i, l, m, spin))
                auger_explicit += 2*np.pi*amplitude**2
assert np.isclose(auger_explicit, auger_unit, rtol=1e-9)

# Energy normalization against discrete states of a large box (l = 2).
box_step, box_points = 0.02, 6000
box_r = box_step*np.arange(1, box_points + 1)
levels, states = eigh_tridiagonal(
    1/box_step**2 + 3/box_r**2 - 1/box_r,
    np.full(box_points - 1, -0.5/box_step**2),
    select="v", select_range=(0.1, 0.45))
couplings = np.sqrt(box_step)*(field_2p(box_r)*bound["2p"](box_r)) @ states
spacing = CubicSpline(np.arange(len(levels)), levels)(
    np.arange(len(levels)), 1)
box_strength = float(CubicSpline(levels, couplings**2/spacing)(0.25))
assert np.isclose(box_strength, radial[(1, "2p", "2p", 2)]**2, rtol=3e-3)

a_constant = 2187*auger_unit/(256*alpha**3)


def hydrogenic_yield(z):
    return z**4/(z**4 + a_constant)


# ---------- General central-field solver ----------
def simpson_weights(intervals, step):
    weights = np.ones(intervals + 1)
    weights[1:-1:2], weights[2:-1:2] = 4, 2
    return weights*step/3


def make_grid(scale, intervals=8000, size=40):
    step = 20/intervals
    s = 1e-3 + step*np.arange(intervals + 1)
    r, jac = s*s/scale, 2*s/scale
    w = simpson_weights(intervals, step)*jac
    coarse = simpson_weights(intervals//2, 2*step)*jac[::2]
    beta, n, basis = 0.25*scale, np.arange(size)[:, None], []
    t = 2*beta*r
    for l in range(3):
        log_norm = 0.5*(np.log(2*beta) + gammaln(n + 1)
                        - gammaln(n + 2*l + 3))
        envelope = np.exp(log_norm - t/2 + (l + 1)*np.log(t))
        poly = eval_genlaguerre(n, 2.0*l + 2, t)
        slope = np.where(n > 0, -eval_genlaguerre(
            np.maximum(n - 1, 0), 2.0*l + 3, t), 0.0)
        phi = envelope*poly
        dphi = 2*beta*envelope*(((l + 1)/t - 0.5)*poly + slope)
        kinetic = (0.5*(dphi*w) @ dphi.T
                   + (phi*(w*l*(l + 1)/(2*r*r))) @ phi.T)
        basis.append((phi, kinetic, (phi*w) @ phi.T))
    return SimpleNamespace(step=step, r=r, jac=jac, w=w, coarse=coarse,
                           basis=basis)


def solve_bound(grid, potential, shells):
    orbitals, energies = {}, {}
    for l in {shell[1] for shell in shells}:
        count = max(n for n, q in shells if q == l) - l
        phi, kinetic, overlap = grid.basis[l]
        matrix = kinetic + (phi*(grid.w*potential)) @ phi.T
        values, vectors = eigh(matrix, overlap, subset_by_index=[0, count-1])
        for i in range(count):
            orbitals[(i + l + 1, l)] = vectors[:, i] @ phi
            energies[(i + l + 1, l)] = values[i]
    return orbitals, energies


def multipole_field(grid, density, k):
    r = grid.r
    inner = cumulative_trapezoid(density*r**k*grid.jac, dx=grid.step,
                                 initial=0)
    outer = cumulative_trapezoid(density/r**(k + 1)*grid.jac, dx=grid.step,
                                 initial=0)
    return inner/r**(k + 1) + r**k*(outer[-1] - outer)


def continuum(grid, potential, z, ls, energies):
    """Outward Runge-Kutta waves on every second grid point."""
    ls, energies, r = np.array(ls), np.array(energies), grid.r
    g = ls*(ls + 1)/r[:, None]**2 + 2*(potential[:, None] - energies)
    start, big = 20, 2*grid.step
    waves = np.zeros((len(r[::2]), len(ls)))
    near = r[:start + 1:2, None]
    waves[:start//2 + 1] = near**(ls + 1)*(1 - z*near/(ls + 1))
    p, r0 = waves[start//2].copy(), r[start]
    q = (ls + 1)*r0**ls - z*(ls + 2)/(ls + 1)*r0**(ls + 1)
    for i in range(start, len(r) - 2, 2):
        u0, u1, u2 = grid.jac[i:i + 3]
        g0, g1, g2 = u0*g[i], u1*g[i + 1], u2*g[i + 2]
        p1, q1 = u0*q, g0*p
        p2, q2 = u1*(q + big/2*q1), g1*(p + big/2*p1)
        p3, q3 = u1*(q + big/2*q2), g1*(p + big/2*p2)
        p4, q4 = u2*(q + big*q3), g2*(p + big*p3)
        p = p + big/6*(p1 + 2*p2 + 2*p3 + p4)
        q = q + big/6*(q1 + 2*q2 + 2*q3 + q4)
        waves[i//2 + 1] = p
    local_k = np.sqrt(-g[-3:])
    k_end = local_k[-1]
    k_slope = (local_k[-1] - local_k[0])/(r[-1] - r[-3])
    amplitude = np.sqrt(p*p*k_end + (q + k_slope*p/(2*k_end))**2/k_end)
    return waves*np.sqrt(2/np.pi)/amplitude


def decay_rates(grid, potential, z, orbitals, energies, shells):
    core, core_energy = orbitals[(1, 0)], energies[(1, 0)]
    radiative, auger, fields = {}, {}, {}
    for shell in shells:
        fields[shell] = multipole_field(grid, core*orbitals[shell],
                                        shell[1])[::2]
        if shell[1] == 1:
            dipole = np.sum(grid.w*core*grid.r*orbitals[shell])
            photon = energies[shell] - core_energy
            radiative[shell] = 4/3*alpha**3*photon**3*dipole**2
    channels = [(a, b, l) for i, a in enumerate(shells) for b in shells[i:]
                for l in range(abs(a[1] - b[1]), a[1] + b[1] + 1, 2)]
    waves = continuum(grid, potential, z, [c[2] for c in channels],
                      [energies[a] + energies[b] - core_energy
                       for a, b, l in channels])
    for i, (a, b, l) in enumerate(channels):
        wave = grid.coarse*waves[:, i]
        direct = np.sum(wave*fields[a]*orbitals[b][::2])
        exchange = np.sum(wave*fields[b]*orbitals[a][::2])
        auger[(a, b)] = auger.get((a, b), 0.0) + pair_rate(
            a[1], b[1], l, direct, exchange, a == b)
    return radiative, auger


# Scaling and final yield for real values of Z on one fixed grid.
L_shells = [(2, 0), (2, 1)]
test_grid = make_grid(20)
scaling_rows = []
for z in (10, 16, 24):
    bare = -z/test_grid.r
    orbs, ens = solve_bound(test_grid, bare, [(1, 0)] + L_shells)
    assert np.isclose(ens[(2, 1)], -z*z/8, rtol=1e-5)
    rad, aug = decay_rates(test_grid, bare, z, orbs, ens, L_shells)
    gr, ga = sum(rad.values()), sum(aug.values())
    assert np.isclose(gr, radiative_unit*z**4, rtol=1e-3)
    assert np.isclose(ga, auger_unit, rtol=2e-3)
    assert np.isclose(gr/(gr + ga), hydrogenic_yield(z), rtol=3e-3)
    scaling_rows.append((z, gr*hartree_ev, ga*hartree_ev, gr/(gr + ga)))


# ---------- Hartree-Fock-Slater atoms: size of neglected effects ----------
def slater_atom(z, occupation, grid):
    r = grid.r
    potential = -(1 + (z - 1)/(1 + r*z**(1/3))**2)/r
    for _ in range(200):
        orbitals, energies = solve_bound(grid, potential, list(occupation))
        density = sum(occ*orbitals[s]**2 for s, occ in occupation.items())
        exchange = -1.5*(3*density/(4*np.pi**2*r*r))**(1/3)
        new = np.minimum(-z/r + multipole_field(grid, density, 0) + exchange,
                         -1/r)
        change = np.max(np.abs(r*(new - potential)))
        if change < 1e-5:
            break
        potential = potential + 0.3*(new - potential)
    assert change < 1e-5
    return potential, orbitals, energies


def atom_summary(z, occupation, **options):
    grid = make_grid(z, **options)
    potential, orbitals, energies = slater_atom(z, occupation, grid)
    shells = [s for s in occupation if s[0] in (2, 3)]
    rad, aug = decay_rates(grid, potential, z, orbitals, energies, shells)
    k_alpha, gr = rad[(2, 1)], sum(rad.values())
    kll = sum(v for (a, b), v in aug.items() if a[0] == b[0] == 2)
    ga = sum(aug.values())
    return SimpleNamespace(
        k_alpha=k_alpha, gr=gr, kll=kll, ga=ga, total=gr/(gr + ga),
        l_only=k_alpha/(k_alpha + kll), a_eff=z**4*ga/gr,
        photon=energies[(2, 1)] - energies[(1, 0)])


neon_core = {(1, 0): 2, (2, 0): 2, (2, 1): 6}
magnesium = {**neon_core, (3, 0): 2}
calcium = {**neon_core, (3, 0): 2, (3, 1): 6, (4, 0): 2}
copper = {**neon_core, (3, 0): 2, (3, 1): 6, (3, 2): 10, (4, 0): 1}
atoms = {"Mg": (12, atom_summary(12, magnesium)),
         "Ca": (20, atom_summary(20, calcium)),
         "Cu": (29, atom_summary(29, copper))}
cu = atoms["Cu"][1]
cu_fine = atom_summary(29, copper, intervals=12000, size=48)
yield_shift = cu_fine.total - cu.total
assert abs(yield_shift) < 2e-3

# ---------- Copper film under protons: illustrative inputs ----------
# For 3 MeV protons on copper the K ionization cross section is nearer
# 200 barn, which would give about four times as many vacancies and counts.
# The stopping power is nearer 55 keV/um, so the energy loss is an upper
# estimate.
thickness_nm, charge_uc, cross_section_barn = 100.0, 1.0, 50.0
atom_density_cm3, detected_fraction = 8.5e22, 1e-3
attenuation_per_cm, stopping_kev_um, proton_mev = 450.0, 70.0, 3.0
protons = charge_uc*1e-6/const.e
areal_density = atom_density_cm3*thickness_nm*1e-7
vacancies = protons*areal_density*cross_section_barn*1e-24
counts_h = vacancies*detected_fraction*hydrogenic_yield(29)
counts_s = vacancies*detected_fraction*cu.total
inferred_nm = thickness_nm*counts_s/counts_h

print(f"1s-2p radial dipole integral, Z=1: {dipole_radial:.5f} bohr")
print(f"Radiative rate / Z^4: {radiative_unit:.5e} hartree/hbar")
print(f"Radiative rate / Z^4: {radiative_unit*rate_si:.4e} 1/s")
for (k, a, b, l), value in radial.items():
    print(f"R^{k}(1s {a}; eps l={l}, {b}): {value:+.6f} (atomic units)")
print(f"Auger rate, holes 2s2s: {rate_ss:.6f} hartree/hbar")
print(f"Auger rate, holes 2s2p: {rate_sp:.6f} hartree/hbar")
print(f"Auger rate, holes 2p2p: {rate_pp:.6f} hartree/hbar")
print(f"Auger rate, KLL total: {auger_unit:.6f} hartree/hbar")
print(f"Auger width, KLL total: {auger_unit*hartree_ev:.4f} eV")
print(f"Auger rate, KLL total: {auger_unit*rate_si:.4e} 1/s")
print(f"Explicit spin-orbital sum: {auger_explicit:.6f} hartree/hbar")
print(f"Box / continuum strength, l=2: "
      f"{box_strength/radial[(1, '2p', '2p', 2)]**2:.5f}")
print(f"Inverse fine-structure constant: {1/alpha:.4f}")
print(f"Constant a: {a_constant:.4e}")
print(f"Z at yield one half: {a_constant**0.25:.2f}")
for z, gr, ga, w in scaling_rows:
    print(f"Solver Z={z}: rad {gr:.5f} eV, Auger {ga:.5f} eV, "
          f"yield {w:.5f}, formula {hydrogenic_yield(z):.5f}")
for name, z in (("Al", 13), ("Ti", 22), ("Cu", 29), ("Mo", 42)):
    print(f"Hydrogenic yield {name} (Z={z}): {hydrogenic_yield(z):.4f}")
print(f"Cu hydrogenic radiative width: "
      f"{radiative_unit*29**4*hartree_ev:.4f} eV")
print(f"Cu hydrogenic K-alpha energy: {3/8*29**2*hartree_ev:.0f} eV")
for name, (z, atom) in atoms.items():
    print(f"HFS {name} (Z={z}): yield {atom.total:.4f}, "
          f"hydrogenic {hydrogenic_yield(z):.4f}, a_eff {atom.a_eff:.3e}")
print(f"HFS Cu K-alpha energy: {cu.photon*hartree_ev:.0f} eV")
print(f"HFS Cu K-alpha width part: {cu.k_alpha*hartree_ev:.4f} eV")
print(f"HFS Cu all radiative: {cu.gr*hartree_ev:.4f} eV")
print(f"HFS Cu KLL Auger: {cu.kll*hartree_ev:.4f} eV")
print(f"HFS Cu all Auger: {cu.ga*hartree_ev:.4f} eV")
print(f"HFS Cu yield with L shell only: {cu.l_only:.4f}")
print(f"HFS Cu yield shift, finer grid and basis: {yield_shift:+.1e}")
print(f"Relativity scale (Z alpha)^2: Cu {(29*alpha)**2:.4f}, "
      f"Mo {(42*alpha)**2:.4f}")
print(f"Film: {thickness_nm:.0f} nm Cu, {atom_density_cm3:.1e} atoms/cm3")
print(f"Beam: {proton_mev:.0f} MeV protons, {charge_uc:.0f} uC, "
      f"{protons:.3e} protons")
print(f"K ionization cross section (illustrative): {cross_section_barn:.0f} barn")
print(f"Areal density: {areal_density:.2e} atoms/cm2")
print(f"K vacancies: {vacancies:.3e}; detected fraction "
      f"{detected_fraction:.0e}")
print(f"Detected photons: hydrogenic {counts_h:.3e}, HFS {counts_s:.3e}")
print(f"Thickness from HFS counts with hydrogenic yield: "
      f"{inferred_nm:.1f} nm")
print(f"Counting noise: {100/np.sqrt(counts_h):.2f} %")
print(f"Mean self-absorption at {attenuation_per_cm:.0f} /cm (rough): "
      f"{50*attenuation_per_cm*thickness_nm*1e-7:.2f} %")
print(f"Proton energy loss at {stopping_kev_um:.0f} keV/um (upper estimate): "
      f"{stopping_kev_um*thickness_nm*1e-3:.1f} keV, "
      f"{stopping_kev_um*thickness_nm*1e-4/proton_mev:.2f} %")
print("verified")
```

Output:

```
1s-2p radial dipole integral, Z=1: 1.29027 bohr
Radiative rate / Z^4: 4.54870e-08 hartree/hbar
Radiative rate / Z^4: 1.8805e+09 1/s
R^0(1s 2s; eps l=0, 2s): +0.019897 (atomic units)
R^0(1s 2s; eps l=1, 2p): +0.017587 (atomic units)
R^1(1s 2p; eps l=1, 2s): +0.031026 (atomic units)
R^1(1s 2p; eps l=0, 2p): -0.029994 (atomic units)
R^1(1s 2p; eps l=2, 2p): +0.073445 (atomic units)
Auger rate, holes 2s2s: 0.002488 hartree/hbar
Auger rate, holes 2s2p: 0.008836 hartree/hbar
Auger rate, holes 2p2p: 0.024479 hartree/hbar
Auger rate, KLL total: 0.035802 hartree/hbar
Auger width, KLL total: 0.9742 eV
Auger rate, KLL total: 1.4801e+15 1/s
Explicit spin-orbital sum: 0.035802 hartree/hbar
Box / continuum strength, l=2: 1.00001
Inverse fine-structure constant: 137.0360
Constant a: 7.8709e+05
Z at yield one half: 29.79
Solver Z=10: rad 0.01238 eV, Auger 0.97423 eV, yield 0.01255, formula 0.01255
Solver Z=16: rad 0.08112 eV, Auger 0.97424 eV, yield 0.07686, formula 0.07686
Solver Z=24: rad 0.41066 eV, Auger 0.97441 eV, yield 0.29649, formula 0.29653
Hydrogenic yield Al (Z=13): 0.0350
Hydrogenic yield Ti (Z=22): 0.2294
Hydrogenic yield Cu (Z=29): 0.4733
Hydrogenic yield Mo (Z=42): 0.7981
Cu hydrogenic radiative width: 0.8754 eV
Cu hydrogenic K-alpha energy: 8582 eV
HFS Mg (Z=12): yield 0.0352, hydrogenic 0.0257, a_eff 5.684e+05
HFS Ca (Z=20): yield 0.1797, hydrogenic 0.1689, a_eff 7.304e+05
HFS Cu (Z=29): yield 0.4728, hydrogenic 0.4733, a_eff 7.887e+05
HFS Cu K-alpha energy: 7900 eV
HFS Cu K-alpha width part: 0.5771 eV
HFS Cu all radiative: 0.6469 eV
HFS Cu KLL Auger: 0.5751 eV
HFS Cu all Auger: 0.7214 eV
HFS Cu yield with L shell only: 0.5009
HFS Cu yield shift, finer grid and basis: +2.7e-05
Relativity scale (Z alpha)^2: Cu 0.0448, Mo 0.0939
Film: 100 nm Cu, 8.5e+22 atoms/cm3
Beam: 3 MeV protons, 1 uC, 6.242e+12 protons
K ionization cross section (illustrative): 50 barn
Areal density: 8.50e+17 atoms/cm2
K vacancies: 2.653e+08; detected fraction 1e-03
Detected photons: hydrogenic 1.255e+05, HFS 1.254e+05
Thickness from HFS counts with hydrogenic yield: 99.9 nm
Counting noise: 0.28 %
Mean self-absorption at 450 /cm (rough): 0.22 %
Proton energy loss at 70 keV/um (upper estimate): 7.0 keV, 0.23 %
verified
```
